# Attachment-limited ripening of monolayer islands and the square-root growth law

## Definitions and conventions

Circular islands, one layer high, lie on a flat inert surface and exchange growth units with a dilute gas of adatoms. An adatom here means one mobile growth unit. The surface is closed: nothing is deposited and nothing desorbs. The symbols are:

- $R$: island radius; $m(t)=\langle R\rangle$: mean radius of the islands that still exist; $N(t)$: their number
- $\Omega$: area per growth unit; $\gamma$: edge free energy per length, taken as isotropic
- $c$: adatoms per area; $c_\infty$: its value in equilibrium with a straight edge
- $k$: attachment velocity, so that $kc$ units attach per edge length and time
- $D$: adatom diffusivity; $T$: temperature; $\theta$: fraction of the surface covered by islands

Islands neither move nor touch, and each responds only to the mean adatom density $\bar c$ (mean field).

## The Gibbs-Thomson relation

An island of $n$ units has area $n\Omega=\pi R^2$, hence $dR/dn=\Omega/(2\pi R)$. Its edge costs $2\pi R\gamma$. Adding one unit therefore costs

$$\frac{d(2\pi R\gamma)}{dn}=2\pi\gamma\,\frac{\Omega}{2\pi R}=\frac{\gamma\Omega}{R}.$$

Measure energies from a unit inside an island, and let an adatom have energy $\varepsilon$. The chemical potential of a dilute lattice gas with one site per area $\Omega$ is $\mu=\varepsilon+k_BT\ln(\Omega c)$. Equilibrium with a straight edge means $\mu=0$, which defines $c_\infty$. Equilibrium with the island means $\mu=\gamma\Omega/R$. Subtracting the two conditions gives

$$c_{\rm eq}(R)=c_\infty e^{l/R}\approx c_\infty\left(1+\frac{l}{R}\right),\qquad l=\frac{\gamma\Omega}{k_BT}.$$

The linear form needs $R\gg l$, where $l$ is the capillary length. Small islands require a denser gas than large ones, and this difference drives ripening.

## When attachment sets the rate

Let $c_R$ be the adatom density beside the edge. Units attach at rate $kc_R$ per length. They detach at rate $kc_{\rm eq}$, because the two rates must cancel when $c_R=c_{\rm eq}$. The current into the island is

$$J=2\pi Rk(c_R-c_{\rm eq}).$$

In steady diffusion the same current crosses every circle around the island, $J=2\pi rD\,dc/dr$. Integrating from $R$ to half the island spacing, $L\approx R/\sqrt\theta$, where $c=\bar c$ is assumed, gives

$$\bar c-c_R=\frac{J}{2\pi D}\ln\frac LR .$$

Adding $c_R-c_{\rm eq}=J/(2\pi Rk)$ eliminates $c_R$:

$$J=\frac{2\pi Rk(\bar c-c_{\rm eq})}{1+\chi},\qquad \chi=\frac{kR}{D}\ln\frac LR .$$

Ripening is attachment-limited when $\chi\ll1$. The gas around each island is then nearly uniform. Since each unit adds area $\Omega$, $d(\pi R^2)/dt=\Omega J$, and division by $2\pi R$ gives

$$\frac{dR}{dt}=\Omega k\,[\bar c-c_{\rm eq}(R)].$$

In the opposite limit, $\chi\gg1$, the right-hand side gains a factor $1/\chi\propto1/R$ at fixed $L/R$. The growth rate then scales as $1/R^2$ instead of $1/R$, and the corresponding scaling law is $m\propto t^{1/3}$. Because $\chi$ grows with $R$, a system that starts attachment-limited leaves that regime if its islands become large enough.

## Mass conservation fixes the gas density

If the change in the number of adatoms is negligible, the total island area is constant, so $\sum_iR_i\,dR_i/dt=0$. An island that disappears has no area left at that moment and adds no further term. With the linear Gibbs-Thomson relation,

$$0=\sum_iR_i\left(\bar c-c_\infty-\frac{c_\infty l}{R_i}\right)=Nm(\bar c-c_\infty)-Nc_\infty l .$$

Thus $\bar c=c_\infty(1+l/m)$, and the rate law becomes

$$\boxed{\frac{dR}{dt}=A\left(\frac1m-\frac1R\right),\qquad A=\Omega kc_\infty l=\frac{\Omega^2\gamma kc_\infty}{k_BT}}$$

Within this model the critical radius, which separates growing from shrinking islands, equals the mean radius. The constant $A$ has units of m²/s.

## Self-similar growth gives the square root

Let $f(R,t)\,dR$ be the number of islands between $R$ and $R+dR$. Islands leave the distribution at $R=0$ and none are created, so

$$\frac{\partial f}{\partial t}+\frac{\partial}{\partial R}\left(f\frac{dR}{dt}\right)=0 .$$

Assume that the distribution has reached a fixed shape $g(u)$ in the variable $u=R/m(t)$, with $\int g\,du=1$. That a given population reaches such a state is an assumption here, not a proved result. The total area $\pi Nm^2\langle u^2\rangle$ is constant, so $N=B/m^2$ with constant $B$, and

$$f=\frac Nm\,g(u)=\frac{B}{m^3}\,g(u).$$

At fixed $R$, $\partial u/\partial t=-u\dot m/m$. The two terms of the continuity equation are

$$\frac{\partial f}{\partial t}=-\frac{B\dot m}{m^4}(3g+ug'),\qquad
\frac{\partial}{\partial R}\left(f\frac{dR}{dt}\right)=\frac{AB}{m^5}\left[\left(1-\frac1u\right)g\right]'.$$

Multiplying their sum by $m^5/(AB)$ gives

$$\left[\left(1-\frac1u\right)g\right]'=\kappa\,(3g+ug'),\qquad \kappa=\frac{m\dot m}{A}.$$

Everything except $\kappa$ depends on $u$ alone, while $\kappa$ depends on $t$ alone. Hence $\kappa$ is constant. It is positive, because islands disappear and $m^2=B/N$ rises. Since $d(m^2)/dt=2m\dot m=2\kappa A$,

$$\boxed{m^2(t)=m_0^2+2\kappa At}$$

and $m\propto t^{1/2}$ once $2\kappa At\gg m_0^2$. The exponent does not require the value of $\kappa$.

## Which values of κ are possible

The relative size of one island obeys

$$\frac{du}{dt}=\frac1m\frac{dR}{dt}-\frac{u\dot m}{m}=\frac{A}{m^2}\,w(u),\qquad w=1-\frac1u-\kappa u=-\frac{\kappa u^2-u+1}{u}.$$

Writing $3g+ug'=2g+(ug)'$ turns the shape equation into $(wg)'=2\kappa g$. With $h=-wg$ this is

$$h'=-2\kappa g=-\frac{2\kappa}{-w}\,h .$$

**Case $\kappa>1/4$.** The quadratic has no real root, so $w<0$ everywhere and $h$ never reaches zero. At large $u$, $-w\approx\kappa u$, which gives $h'/h\approx-2/u$, $h\propto u^{-2}$ and $g\propto u^{-3}$. Then $\int u^2g\,du$ diverges and the island area is infinite. This case is excluded.

**Case $\kappa\le1/4$.** Let $u_1\le2$ be the smaller root. Because $w(u_1)=0$, an island that starts above $u_1$ never falls below it and never dies. The number of such islands would stay constant while the area of each, at least $\pi u_1^2m^2$, grew without bound. This contradicts constant total area, so $g=0$ above $u_1$.

For $\kappa<1/4$ the root condition gives $\kappa=(u_1-1)/u_1^2$. Near the root, $-w\approx a(u_1-u)$ with

$$a=w'(u_1)=\frac1{u_1^2}-\kappa=\frac{2-u_1}{u_1^2}.$$

Then $h\propto(u_1-u)^{2\kappa/a}$, and dividing by $-w$ gives $g\propto(u_1-u)^p$ with

$$p=\frac{2\kappa}{a}-1=\frac{2(u_1-1)}{2-u_1}-1=\frac{3u_1-4}{2-u_1}.$$

Solving for $u_1=(4+2p)/(3+p)$ and inserting it in $\kappa$ yields

$$\kappa=\frac{(1+p)(3+p)}{4(2+p)^2}=\frac14\left[1-\frac1{(2+p)^2}\right].$$

The exponent $p$ comes from the initial state. Near the largest island the rate law is smooth in $R$, so over any finite time it multiplies small gaps in radius by a finite factor and leaves the power unchanged. A self-similar state that retains an edge of power $p$ has the $\kappa$ given above. If the edge vanishes faster than any power, the remaining choice is $\kappa=1/4$, and

$$m^2=m_0^2+\tfrac12At .$$

## The size distribution for κ = 1/4

Now $w=-(2-u)^2/(4u)$, so $g=4uh/(2-u)^2$. With $y=2-u$,

$$\frac{h'}{h}=-\frac{2u}{(2-u)^2}=-\frac4{y^2}+\frac2y .$$

Since $dy/du=-1$, integration gives $\ln h=-4/y-2\ln y+\text{const}$, that is, $h=Cy^{-2}e^{-4/y}$. From $h'=-g/2$ and $h(2)=0$, normalization requires $1=2h(0)=\tfrac12Ce^{-2}$, so $C=2e^2$. Using $2-4/y=-2u/(2-u)$,

$$g(u)=\frac{8u}{(2-u)^4}\exp\left(-\frac{2u}{2-u}\right),\qquad 0<u<2,$$

and $g=0$ for $u\ge2$. This edge does vanish faster than any power. No island is larger than twice the mean.

The substitution $z=2u/(2-u)$ gives $u=2z/(2+z)$, $du=4\,dz/(2+z)^2$ and $g\,du=\tfrac14z(z+2)e^{-z}dz$. Hence $\langle u\rangle=\tfrac12\int_0^\infty z^2e^{-z}dz=1$, as the definition of $u$ demands. Since $z^3/(z+2)=z^2-2z+4-8/(z+2)$,

$$\langle u^2\rangle=\int_0^\infty\frac{z^3e^{-z}}{z+2}dz=4-8e^2E_1(2)=1.109,\qquad E_1(x)=\int_x^\infty\frac{e^{-q}}q\,dq .$$

## A second case: a sharp upper edge

For $p=0$ the distribution ends in a finite step. Then $u_1=4/3$, $\kappa=3/16$ and $-w=\tfrac3{16}(\tfrac43-u)(4-u)/u$. Partial fractions give

$$\frac{h'}h=-\frac{2u}{(\frac43-u)(4-u)}=-\frac1{\frac43-u}+\frac3{4-u},\qquad h=C\,\frac{\frac43-u}{(4-u)^3}.$$

Normalization, $h(0)=2\kappa=3/8$, gives $C=18$. Therefore $g=h/(-w)=96u/(4-u)^4$ for $u<4/3$. The square-root law survives, but $m^2$ grows at $3A/8$ instead of $A/2$.

## Populations evolved from the rate law

Three populations of 10000 islands were evolved with $\bar c$ recomputed from area conservation at each step.

- Started from the $\kappa=1/4$ profile and followed until a tenth of the islands remained, $m^2$ grew at $0.501A$. At the end of the run, the cumulative distribution of $R/m$ lay within 0.001 of the prediction, the height of one step for the 1000 islands left.
- Started from the step-edged profile and followed equally far, it grew at $0.375A$.
- The third population started from a normal distribution with a standard deviation of 20% of the mean. Its mean radius first fell by 0.75%. Before any island dies, $\dot m=A(1/m-\langle1/R\rangle)$, which is negative for unequal radii. The fall continues after the first islands vanish, until their removal outweighs this term. Most of the 0.75% comes in that stage, and the minimum is reached when about 1% of the islands have gone.

In the third run, between survival of a tenth and of a fiftieth of the islands, the slope was $0.55A$ and the exponent in $m\propto t^q$ was $q=0.48$. The slope lies about 10% above $A/2$. This is no contradiction, since the bound $\kappa\le1/4$ was derived for a constant $\kappa$. The run shows near-square-root growth in a population that is not yet self-similar; it does not establish the final coefficient.

## Worked example: a WSe₂-like monolayer

Take an anneal at 1073 K with the metal source off. The lattice constant $a_0=0.33$ nm and $\gamma=3.0$ eV/nm are rough typical values. The density $c_\infty=10^{-4}$ nm⁻², the attempt rate $\nu=10^{13}$ s⁻¹ and the barriers are round model choices that place ripening on a scale of minutes. They are not measured data, and they are not tied to $\gamma$. The chosen $c_\infty$ corresponds to $\varepsilon=-k_BT\ln(\Omega c_\infty)=1.07$ eV, whereas nearest-neighbor bond counting on a triangular lattice would give $\varepsilon=3\gamma a_0\approx3$ eV and $c_\infty\approx10^{-13}$ nm⁻², nine orders of magnitude lower.

With $k_BT=0.09246$ eV and $\Omega=\tfrac{\sqrt3}2a_0^2=0.09431$ nm²,

$$l=\frac{3.0\times0.09431}{0.09246}=3.06\ \text{nm}.$$

An attachment barrier of 1.6 eV gives $k=a_0\nu e^{-1.6\,\text{eV}/k_BT}=1.01\times10^5$ nm/s. A hopping barrier of 0.7 eV gives $D=\tfrac14a_0^2\nu e^{-0.7\,\text{eV}/k_BT}=1.40\times10^8$ nm²/s. Then

$$A=0.09431\times(1.008\times10^5)\times10^{-4}\times3.060=2.91\ \text{nm}^2/\text{s}=2.91\times10^{-18}\ \text{m}^2/\text{s}.$$

Starting from the $\kappa=1/4$ profile with $m_0=30$ nm, after 600 s

$$m=\sqrt{900+\tfrac12(2.909)(600)}\ \text{nm}=\sqrt{1773}\ \text{nm}=42.1\ \text{nm}.$$

The surviving fraction is $m_0^2/m^2=900/1773=0.51$. At coverage $\theta=0.1$ the island density $\theta/(\pi\langle u^2\rangle m^2)$ falls from 32 to 16 per µm². Doubling the mean radius requires $\tfrac12At=3m_0^2$, or $t=6m_0^2/A=1856$ s, about half an hour.

## What the model leaves out, and by how much

**Linear Gibbs-Thomson law.** Initially $l/m_0=0.10$, and the expansion fails for islands about to vanish. With the full exponential, the same start and the same 600 s, and islands removed below 1 nm, the gain in $m^2$ is 12% larger. The final mean becomes about 43.3 nm.

**Finite diffusion.** $\chi$ rises from 0.025 to 0.035, so if the gas recovers $\bar c$ at half the island spacing, diffusion lowers the exchange coefficient, the current per density difference $\bar c-c_{\rm eq}$, by 2 to 3% for islands near the mean size. This is an underestimate. When attachment is slow, neighbors absorb a disturbance $\delta c$ only weakly: $D\nabla^2\delta c=2\pi\rho mk\,\delta c$, with island density $\rho=\theta/(\pi\langle u^2\rangle m^2)$. The disturbance then decays over $\xi=m\sqrt{\langle u^2\rangle D/(2\theta km)}$, about $16m$ at the start, whereas $L\approx3.2m$. Replacing $L$ by $\xi$ gives $\chi\approx0.06$ at the start and $0.08$ at the end, which lowers that coefficient by about 6 to 7%. Differences in gas density from one neighborhood to another also scatter the growth rates of equal islands and are not included. With $L$, $\chi$ would reach 1 near $m=30/0.0248\approx1200$ nm at the same coverage; screening moves this point lower, so the square-root law ends at a mean radius of order 1 µm.

**Shape.** WSe₂ islands are often triangular. An equilateral triangle of inradius $r$ has perimeter $P=6\sqrt3\,r$ and area $S=3\sqrt3\,r^2$, so $dP/dS=1/r$. Since $dS/dt=P\,dr/dt$, the inradius obeys the same law as $R$. The squared radius of the circle of equal area therefore grows faster by $3\sqrt3/\pi=1.65$ at fixed $\gamma$, $k$ and $c_\infty$. For an equal-area mean radius of 30 nm at the start, the result is about 48 nm instead of 42 nm.

**Material loss.** The change in the adatom reservoir is about $3\times10^{-6}$ of the island area. With a chosen desorption barrier of 3.0 eV, desorption removes about 0.4% of it. This loss grows about threefold for each 0.1 eV by which the barrier is lowered; at 2.7 eV more than a tenth of the area is lost and the surface can no longer be treated as closed.

**The real material.** The attachment barrier is a chosen input, and the result is sensitive to it. Lowering it by 0.1 eV at fixed $c_\infty$ multiplies $k$ and $A$ by $e^{0.1/0.09246}\approx3$, which outweighs every correction above. Selenium supply can change the edge energy, and $A$ is proportional to $\gamma$ at fixed $k$ and $c_\infty$. If the mobile unit contains less selenium than the crystal, the supply also changes $c_\infty$, to which $A$ is proportional as well. Substrate steps, island motion and merging are left out and have not been sized. The example therefore shows how the law works. Its time scale follows from the chosen inputs and does not predict a particular anneal. The remaining values are in the numerical output.

## Numbers as computed

```
temperature                         1073 K
thermal energy kB T                 0.09246 eV
lattice constant                    0.33 nm
area per growth unit                0.09431 nm^2
edge energy                         3.0 eV/nm
straight-edge adatom density        1.0e-04 nm^-2
attempt rate                        1.0e+13 s^-1
barrier: attachment                 1.6 eV
barrier: terrace hop                0.7 eV
barrier: desorption                 3.0 eV
coverage                            0.10
capillary length l                  3.060 nm
attachment velocity k               1.008e+05 nm/s
adatom diffusivity D                1.403e+08 nm^2/s
ripening constant A                 2.909 nm^2/s
ripening constant A in SI           2.909e-18 m^2/s
initial mean radius                 30.0 nm
anneal time                         600 s
final mean radius, formula          42.10 nm
final mean radius, population       42.10 nm
surviving fraction, formula         0.5077
surviving fraction, population      0.5078
time to double mean radius          1856 s
initial island density              31.9 um^-2
final island density                16.2 um^-2
Gibbs-Thomson test radius           10.0 nm
c_eq/c_inf, free energy balance     1.35790
c_eq/c_inf, exponential formula     1.35797
second moment <u^2>, quadrature     1.109371
second moment <u^2>, formula        1.109371
islands in each population          10000
slope/A, predicted profile          0.5006
largest relative error of line      0.00147
largest cumulative shape error      0.00037
slope/A, step-edge profile          0.3754
slope/A, normal start, late         0.5484
time exponent, normal start, late   0.4805
normal start: lowest <R>/<R>_0      0.9925
l / initial mean radius             0.1020
growth of <R>^2, full/linear law    1.1167
k R ln(L/R)/D at start              0.0248
k R ln(L/R)/D at end                0.0348
triangle/circle growth of R^2       1.6540
adatom reservoir change/island area 2.77e-06
desorbed fraction of island area    4.13e-03
```
